# Why a Four-Terminal Cross-Strip Reading Can Inflate the Tunneling Magnetoresistance

**A junction with one resistive electrode**

Take a tunnel junction between a resistive bottom strip and a perfectly conducting top electrode. Current $I$ enters the bottom strip at $x=0$. The strip has width $b$ and sheet resistance $R_b$, and the junction covers $0<x<a$. The barrier has resistance-area product $r$, so its true resistance is $R_J=r/(ab)$.

Let $u(x)$ be the voltage across the barrier. The current remaining in the strip is $-(b/R_b)\,u'$, and it is lost through the barrier at the rate $bu/r$ per unit length. Therefore

$$u''=\frac{u}{\lambda^2},\qquad \lambda^2=\frac{r}{R_b}.$$

The injected current fixes $u'(0)=-R_bI/b$. No current leaves through the voltage lead, so $u'(a)=0$. The solution is

$$u=\frac{IR_b\lambda}{b}\,\frac{\cosh[(a-x)/\lambda]}{\sinh(a/\lambda)}.$$

The voltmeter is connected at $x=a$, where $u$ is smallest. Since $R_J=R_b\lambda^2/(ab)$, it reports

$$\frac{R_{app}}{R_J}=\frac{a/\lambda}{\sinh(a/\lambda)}<1 .$$

No current flows in the voltage lead, yet the reading is too low. It is low by a factor that depends on $r$, which is the quantity that changes when the magnetizations turn.

**The belief and its appeal**

The belief is that four terminals remove the electrode resistance, so that a crossed-strip measurement gives the true ratio

$$T=\frac{R_{AP}-R_P}{R_P},$$

where P and AP denote parallel and antiparallel magnetizations. Part of this is right: the voltage drops in the current leads outside the junction are not measured. The reasoning would be complete if each electrode were an equipotential under the junction. A resistive electrode is not, because it must distribute the current over the junction area.

**Both electrodes resistive**

Let the bottom strip run along $x$ and the top strip along $y$, with sheet resistances $R_b$ and $R_t$. Current enters the bottom at $x=0$ and leaves the top at $y=0$. The voltage is read between the bottom edge $x=a$ and the top edge $y=b$. I assume thin films, an ohmic and uniform barrier, sheet resistances that do not depend on the magnetic state, uniform injection and extraction, and no local current through the other edges.

The sheet currents per unit width are $\mathbf J_i=-\nabla V_i/R_i$. The tunnel current density from bottom to top is $j=u/r$, with $u=V_b-V_t$. The bottom loses this current and the top gains it: $\nabla\!\cdot\mathbf J_b=-j$ and $\nabla\!\cdot\mathbf J_t=j$. Hence

$$\nabla^2V_b=\frac{R_b}{r}u,\qquad \nabla^2V_t=-\frac{R_t}{r}u .$$

Subtracting gives the first equation below. Dividing each by its sheet resistance and adding gives the second, with $w=V_b/R_b+V_t/R_t$:

$$\nabla^2u=\frac{u}{\lambda^2},\quad \lambda^2=\frac{r}{R_b+R_t};\qquad \nabla^2w=0 .$$

At $x=0$, injection requires $\partial_xV_b=-R_bI/b$. At $y=0$ the top current flows towards $-y$, so $\partial_yV_t=+R_tI/a$. All other normal derivatives vanish. For $u$ the two nonzero slopes are thus $-R_bI/b$ and $-R_tI/a$; for $w$ they are $-I/b$ and $+I/a$. The solutions are

$$u=I\lambda\left[\frac{R_b}{b}\frac{\cosh[(a-x)/\lambda]}{\sinh(a/\lambda)}+\frac{R_t}{a}\frac{\cosh[(b-y)/\lambda]}{\sinh(b/\lambda)}\right],$$

$$w=\frac{I}{2ab}\left[(a-x)^2-(b-y)^2\right]+\text{const},$$

as differentiation confirms.

A voltage arm carries no net current, so the integral of $\partial_xV_b$ across its width is zero. The width-averaged potential is then constant along the arm, and its far end reads the edge average. Because the mean of $\cosh[(b-y)/\lambda]$ over $y$ is $(\lambda/b)\sinh(b/\lambda)$, the averages of $u$ over the bottom and top probe edges are

$$\bar u_b=I\lambda\left[\frac{R_b}{b\sinh(a/\lambda)}+\frac{R_t\lambda}{ab}\right],\qquad
\bar u_t=I\lambda\left[\frac{R_b\lambda}{ab}+\frac{R_t}{a\sinh(b/\lambda)}\right].$$

The mean of $(b-y)^2$ is $b^2/3$, so apart from the common constant $\bar w_b=-Ib/(6a)$. Likewise $\bar w_t=Ia/(6b)$.

Solving the definitions of $u$ and $w$ for the potentials gives

$$V_b=\frac{R_bR_tw+R_bu}{R_b+R_t},\qquad V_t=\frac{R_bR_tw-R_tu}{R_b+R_t}.$$

The reading is therefore $[R_b\bar u_b+R_t\bar u_t+R_bR_t(\bar w_b-\bar w_t)]/(R_b+R_t)$. Divide it by $I$ and by $R_J=(R_b+R_t)\lambda^2/(ab)$, and write $\beta=R_b/(R_b+R_t)$ and $\tau=1-\beta$:

$$F\equiv\frac{R_{app}}{R_J}=\beta^2\frac{a/\lambda}{\sinh(a/\lambda)}+\tau^2\frac{b/\lambda}{\sinh(b/\lambda)}+2\beta\tau-\beta\tau\frac{a^2+b^2}{6\lambda^2}.$$

A finite-volume resistor network of the two sheets, solved for five junctions with sides of 100 to 400 µm and extrapolated in cell size, agrees with this result to $2\times10^{-9}$ of $R_J+R_b+R_t$.

**Why the ratio rises**

The function $z/\sinh z$ falls for $z>0$. Its derivative has the sign of $\sinh z-z\cosh z$, which starts at zero and has the negative derivative $-z\sinh z$. Every variable term of $F$ therefore falls as $1/\lambda$ grows, starting from $F=\beta^2+\tau^2+2\beta\tau=1$. So $F<1$, and $F$ increases with $r$.

For $T>0$ the antiparallel state has the larger $r$, hence $F_{AP}>F_P$. If $F_P>0$,

$$1+T_{app}=(1+T)\frac{F_{AP}}{F_P}>1+T .$$

Both resistances are read too low, but the smaller one is reduced by the larger fraction.

For weakly resistive electrodes, $z/\sinh z\approx1-z^2/6$. Using $\beta+\tau=1$, the terms combine into $F\approx1-(\beta a^2+\tau b^2)/(6\lambda^2)$, or

$$R_{app}\approx R_J-\delta,\qquad \delta=\frac16\left(R_b\frac ab+R_t\frac ba\right).$$

This can be seen directly. If tunneling is uniform, the bottom strip carries $I(1-x/a)$. Relative to $x=0$, its potential is $-(R_bI/b)(x-x^2/2a)$. That is $-R_bIa/(2b)$ at the far end and $-R_bIa/(3b)$ on average, so the probe sits $R_bIa/(6b)$ below the mean. In the top strip the probe sits $R_tIb/(6a)$ above the mean. The mean barrier voltage is $IR_J$, and both shifts reduce the reading.

The offset $\delta$ is nearly the same in both states, so it cancels from $R_{AP}-R_P$ but not from the denominator:

$$T_{app}\approx\frac{T}{1-\delta/R_P}.$$

At the current-carrying edges the shifts are twice as large and of opposite sign. A two-terminal reading there gives $R_J+2\delta$ and dilutes the ratio. Whether the ratio is inflated or diluted therefore depends on where the probes sit.

**Where the missing resistance goes**

An exact identity shows the cause. Let tildes mark the solution for unit current driven in through the bottom voltage edge and out through the top one, and set $I=1$ in the original solution. Integrate $\nabla\!\cdot(V_b\tilde{\mathbf J}_b)$ and $\nabla\!\cdot(V_t\tilde{\mathbf J}_t)$ over the junction. The boundary terms are minus the bottom probe average and plus the top one, so

$$R_{app}=\int r\,j\tilde j\,dA+\int\left(R_b\mathbf J_b\!\cdot\!\tilde{\mathbf J}_b+R_t\mathbf J_t\!\cdot\!\tilde{\mathbf J}_t\right)dA .$$

To identify the first term, let a prime denote $\partial/\partial r$ at fixed current. Since $u'=j+rj'$, the same integration applied to the primed potentials gives

$$R_{app}'=\int(j+rj')\tilde j\,dA+\int\left(R_b\mathbf J_b'\!\cdot\!\tilde{\mathbf J}_b+R_t\mathbf J_t'\!\cdot\!\tilde{\mathbf J}_t\right)dA .$$

The primed currents have no external source. Pairing them with the tilde potentials gives zero for the sheet integral plus $\int rj'\tilde j\,dA$. What remains is $R_{app}'=\int j\tilde j\,dA$, so the barrier term is $rR_{app}'$. Because $R_{app}=R_JF$ and $R_J\propto r$, the electrode term equals $R_{app}-rR_{app}'=-R_J\,rF'$, which is negative. Summed over both sheets, the current spreading from the current leads runs against the current that would spread from the voltage leads.

**Cobalt strips in numbers**

Take crossed cobalt strips 200 µm wide, with thicknesses of 10 nm (bottom) and 20 nm (top) and a resistivity of 20 µΩ cm. The sheet resistances are 20 and 10 Ω. Let $r=4\times10^5$ Ω µm² in the parallel state and let the true ratio be 20 %. The area is $4\times10^4$ µm², so the true resistances are 10 and 12 Ω.

In the parallel state $(a/\lambda)^2=4\times10^4\times30/(4\times10^5)=3$, and $z/\sinh z=0.633$. With $\beta=2/3$ and $\tau=1/3$,

$$F_P=\tfrac59(0.633)+\tfrac49-\tfrac29=0.574,\qquad R_{app,P}=5.74\ \Omega .$$

In the antiparallel state $(a/\lambda)^2=2.5$, and the same steps give $F_{AP}=0.637$ and $R_{app,AP}=7.64$ Ω. The apparent ratio is

$$T_{app}=\frac{7.640-5.737}{5.737}=33.2\,\%$$

instead of 20 %. The weak-electrode estimate, with $\delta=5$ Ω, gives $2/(10-5)=40\,\%$, which is too high because $\delta$ is not small here. In the parallel state the barrier term is 9.4 Ω and the electrode term −3.7 Ω. A two-terminal reading at the junction edges would give 11.1 %.

At 0.2 mA the barrier voltage in the parallel state ranges from 3.69 mV at the corner $x=y=0$ to 1.27 mV at the opposite corner. The reading is $0.2\ \text{mA}\times5.737\ \Omega=1.15$ mV, below the barrier voltage at every point. This is possible because the probes sample the two electrodes along different edges.

The error carries over to the spin polarization. For equal electrodes Jullière's formula $T=2P^2/(1-P^2)$ gives $P=\sqrt{T/(2+T)}$. The true ratio corresponds to 0.302, the apparent one to 0.377.

**Size, and loss of meaning**

With films and barrier held fixed, $\delta$ is the same for every square junction, while $R_J$ falls as the inverse area.

| Side (µm) | True $R_P$ (Ω) | Apparent $R_P$ (Ω) | Apparent ratio |
|---|---|---|---|
| 50 | 160 | 155 | 20.6 % |
| 100 | 40 | 35.2 | 22.6 % |
| 200 | 10 | 5.74 | 33.2 % |
| 300 | 4.44 | 0.71 | 106 % |
| 400 | 2.50 | −0.81 | no meaning |

A negative reading does not mean that the junction supplies energy, since current and voltage are taken at different terminals. For equal electrodes and a square junction the sign changes at $R_J\approx0.25$ of one sheet resistance. Just above that point a small denominator can produce a very large ratio. With one perfect electrode, $z/\sinh z$ stays positive and the sign never changes. This needs a sheet resistance of exactly zero: for any $\beta\tau>0$ the last term of $F$ grows without bound with size. A square junction with $R_t=0.01R_b$ already reads negative at $r=R_ba^2/36$.

If $r$ and the films are the same for all sizes, a drift of $R_{app}\times$ area reveals the error: the product is $3.98\times10^5$ Ω µm² at 20 µm and $2.29\times10^5$ at 200 µm. Under the same conditions, and for small $\delta/R_P$, keeping the relative inflation below about 1 % requires $R_P$ of at least about $100\,\delta$.

**The model beside a real junction**

These round values are meant for large shadow-masked cobalt junctions with oxide barriers; they do not describe a particular sample. Using one resistivity for both films is a simplification, since thinner films are usually more resistive. Real strips also continue beyond the junction, which breaks the assumed edge conditions. For the 200 µm junction, adding arms 1.5 junction sides long changes the apparent ratio only from 33.2 to 32.9 %. Inverting the formula for $r$ from those readings, with the sheet resistances known, returns 19.9 %. If both sheet resistances are taken 10 % too low or too high, it returns 20.6 or 19.2 %. At 300 µm the inversion gives 19.2 % even with exact sheet resistances. Near the sign change the arms matter more: at 300 µm they lower the apparent ratio from 106 to about 95 %.

Anisotropic magnetoresistance is unchanged when a magnetization reverses completely, so it does not distinguish ideal parallel and antiparallel states. It can make the sheet resistances differ if the magnetization is partly rotated or split into domains in one of the states. A 1 % drop in both sheet resistances in the antiparallel state alone, a rough size, would move the apparent ratio to 33.8 %. If the true ratio falls linearly with bias and is halved at a rough 0.3 V, its relative loss is 0.6 % at the 3.69 mV found above and 0.7 % at 4.1 mV, the largest local voltage in the antiparallel state at the same current. The effect of a non-uniform barrier is not estimated here. Rough sizes of some other small corrections are listed in the numerical output. They use a generic 2 eV, 1.5 nm barrier, whose Simmons resistance-area product is about 200 times the $r$ used here (about 1.1 nm would match), so they indicate orders of magnitude only.

## Computed results

```
Strip width 200 um; film resistivity 20 uohm cm
Film thickness bottom, top: 10, 20 nm
Sheet resistance bottom, top: 20.0, 10.0 ohm per square
Barrier RA parallel, antiparallel: 4e+05, 4.8e+05 ohm um^2
Decay length lambda (P): 115.5 um
Decay length lambda (AP): 126.5 um
True resistance P, AP: 10.000, 12.000 ohm
Apparent resistance P, AP: 5.737, 7.640 ohm
True ratio 20.0 %; apparent ratio 33.2 %
First-order offset delta: 5.000 ohm
First-order apparent ratio: 40.0 %
Barrier part of apparent R (P): 9.443 ohm
Electrode part of apparent R (P): -3.705 ohm
Two-terminal edge R P, AP: 19.133, 21.251 ohm
Two-terminal edge ratio: 11.1 %
Julliere polarization from true ratio: 0.302
Julliere polarization from apparent ratio: 0.377
Side (um) | true R_P (ohm) | R_P app | R_AP app | R_P app*area | ratio (%)
20 | 1000.000 | 995.010 | 1195.008 | 3.98e+05 ohm um^2 | 20.1
50 | 160.000 | 155.060 | 187.050 | 3.88e+05 ohm um^2 | 20.6
100 | 40.000 | 35.225 | 43.190 | 3.52e+05 ohm um^2 | 22.6
200 | 10.000 | 5.737 | 7.640 | 2.29e+05 ohm um^2 | 33.2
300 | 4.444 | 0.713 | 1.471 | 6.42e+04 ohm um^2 | 106.3
400 | 2.500 | -0.810 | -0.442 | -1.3e+05 ohm um^2 | no meaning
Equal square electrodes: R_app = 0 at R_J/R_sheet = 0.2497
With real arms, R P, AP: 5.760, 7.657 ohm
With real arms, apparent ratio: 32.9 %
Shift of R_P, arms 1 to 1.5 sides long: 0.041 mohm
Shift of R_P with arms, last grid to limit: 2.700 mohm
RA recovered from arm readings P, AP: 4.01e+05, 4.807e+05 ohm um^2
True ratio recovered from arm readings: 19.9 %
Network shift of R_P, last grid to limit: 1.208 mohm
Largest scaled error, formula against network: 1.9e-09
Weak limit, offset/delta: bare 0.9993, arms 0.9993
Weak limit, two-terminal excess/delta: 2.0006
Random junctions 30; positive readings: bare 29, arms 30
Current 0.2 mA; barrier voltage max, min: 3.69, 1.27 mV
Rough barrier: height 2.0 eV, thickness 1.5 nm
Barrier conductance rise at max voltage: 0.0016 %
Relative TMR loss at max voltage (half at 0.3 V): 0.61 %
Thermal conductance factor at 300 K (absorbed in RA): 1.033
Largest barrier field: 0.0246 MV/cm
Junction power 0.77 uW; heating on glass about 1.9e-03 K
Apparent ratio if sheets drop 1 % in AP only: 33.8 %
Vertical film resistance-area: 6.0e-03 ohm um^2
```
